**Growth and disappearance of a facet at a convex corner**

A facet of normal speed $v$, whose normal lies at angles $p$ and $q$ from those of neighbours with speeds $v_1$ and $v_2$, lengthens for $v<v_c=(v_1\sin q+v_2\sin p)/\sin(p+q)$ when $p+q<\pi$. It keeps its length at $v=v_c$ and shrinks above it. The program asserts the length rate and the criterion on clipped polygons with random angles and speeds, including cases with $p+q>\pi$, and compares $v_c$ with the velocity of the bare corner. It also asserts the closing and vanishing times of a complete silicon ridge, the birth and death of a facet in a step-flow equation solved on a grid, and the capillary factor from measured perimeters. In the example, {113} at 60 nm/min lies below its critical speed of 70.75 nm/min until the (001) top closes at 7.00 min. The critical speed then falls to 45.67 nm/min, and {113} vanishes at 14.9 min. The printed sizes of adatom transfer and temperature error are order estimates from assumed inputs.

## Program and output

```python
"""
Result under test: on a convex crystal a flat facet of normal speed v, whose
normal lies at angles p and q from those of its neighbours (speeds v1, v2),
changes its length L at the constant rate
    dL/dt = (v1 - v cos p)/sin p + (v2 - v cos q)/sin q .
For p+q < pi it lengthens if v < vc, keeps its length if v = vc and shrinks if
v > vc, with vc = (v1 sin q + v2 sin p)/sin(p+q).
Lengths are in nm, times in min, speeds in nm/min, angles in radians.
Example: a silicon stripe with (001), {113} and {111} facets.
"""
import numpy as np
from scipy import constants as const


def critical_speed(v1, v2, p, q):
    return (v1 * np.sin(q) + v2 * np.sin(p)) / np.sin(p + q)


def length_rate(v1, v2, v, p, q):
    return (v1 - v * np.cos(p)) / np.sin(p) + (v2 - v * np.cos(q)) / np.sin(q)


def normal(angle):
    """Unit normal at the given angle from the +y axis."""
    return np.array([np.sin(angle), np.cos(angle)])


def crystal(angles, offsets, box=1e4):
    """Polygon of all points with x.n <= offset for every facet, in a box."""
    poly = np.array([[-box, -box], [box, -box], [box, box], [-box, box]])
    for angle, offset in zip(angles, offsets):
        dist = poly @ normal(angle) - offset
        kept = []
        for i in range(len(poly)):
            j = (i + 1) % len(poly)
            if dist[i] <= 0:
                kept.append(poly[i])
            if dist[i] * dist[j] < 0:
                share = dist[i] / (dist[i] - dist[j])
                kept.append(poly[i] + share * (poly[j] - poly[i]))
        poly = np.array(kept)
    return poly


def measured_length(poly, angle, offset):
    """Length of the polygon side that lies on the given facet line."""
    on_line = np.abs(poly @ normal(angle) - offset) < 1e-7
    if on_line.sum() < 2:
        return 0.0
    along = poly[on_line] @ np.array([np.cos(angle), -np.sin(angle)])
    return along.max() - along.min()


# --- Random corners: measured length change against the rate and criterion ---
rng = np.random.default_rng(5)
open_cases = closed_cases = 0
for _ in range(300):
    p, q = rng.uniform(0.15, 2.5, 2)
    v1, v2, v = rng.uniform(0.1, 2.0, 3)
    if abs(p + q - np.pi) < 0.05:
        continue
    start, dt = 10.0, 0.02
    angles = np.array([-p, 0.0, q])
    h0 = np.array([start / 2 * np.sin(p), 0.0, start / 2 * np.sin(q)])

    def measured_rate(speed):
        h = h0 + dt * np.array([v1, speed, v2])
        return (measured_length(crystal(angles, h), 0.0, h[1]) - start) / dt

    rate = measured_rate(v)
    assert abs(rate - length_rate(v1, v2, v, p, q)) < 1e-6
    if p + q < np.pi:
        open_cases += 1
        vc = critical_speed(v1, v2, p, q)
        assert (rate > 0) == (v < vc)
        assert abs(measured_rate(vc)) < 1e-5 * (1 + vc)
        corner = np.linalg.solve([normal(-p), normal(q)], [v1, v2])
        assert abs(corner @ normal(0.0) - vc) < 1e-9 * (1 + vc)
    else:
        closed_cases += 1
        assert rate > 0
assert open_cases > 50 and closed_cases > 50

# --- Silicon example: angles from Miller indices in one zone ---
top, mid, side = (np.array(m, float) for m in ([0, 0, 1], [1, 1, 3], [1, 1, 1]))
assert abs(np.linalg.det([top, mid, side])) < 1e-12


def angle_between(m, n):
    return np.arccos(m @ n / np.linalg.norm(m) / np.linalg.norm(n))


a, b = angle_between(top, mid), angle_between(top, side)
c = angle_between(mid, side)
assert abs(a + c - b) < 1e-12
v001, v113, v111 = 100.0, 60.0, 20.0
width = 1000.0

vc_before = critical_speed(v001, v111, a, c)
rate_before = length_rate(v001, v111, v113, a, c)
vc_top = critical_speed(v113, v113, a, a)
rate_top = length_rate(v113, v113, v001, a, a)
t_close = -width / rate_top
longest = rate_before * t_close
vc_after = critical_speed(v113, v111, 2 * a, c)
rate_after = length_rate(v113, v111, v113, 2 * a, c)
t_gone = t_close - longest / rate_after
height_close = v001 * t_close
height_end = width / 2 * np.tan(b) + v111 * t_gone / np.cos(b)
base_end = width + 2 * v111 * t_gone / np.sin(b)

# --- Whole ridge history measured on the clipped polygon ---
ridge_angles = np.array([0.0, a, -a, b, -b, np.pi])
ridge_speeds = np.array([v001, v113, v113, v111, v111, 0.0])
ridge_start = width / 2 * np.abs(np.sin(ridge_angles))
ridge_start[-1] = 0.0  # mask plane


def ridge(t):
    offsets = ridge_start + ridge_speeds * t
    return crystal(ridge_angles, offsets), offsets


def ridge_length(k, t):
    poly, offsets = ridge(t)
    return measured_length(poly, ridge_angles[k], offsets[k])


def vanishing_time(k, low, high):
    assert ridge_length(k, low) > 1e-5 and ridge_length(k, high) == 0
    while high - low > 1e-9:
        t = (low + high) / 2
        if ridge_length(k, t) > 1e-5:
            low = t
        else:
            high = t
    return low


assert abs(vanishing_time(0, 1.0, 30.0) - t_close) < 1e-5
assert abs(vanishing_time(1, 1.0, 30.0) - t_gone) < 1e-5
assert abs(ridge_length(1, t_close) - longest) < 1e-5
end_poly, _ = ridge(t_gone)
assert abs(end_poly[:, 1].max() - height_end) < 1e-5
assert abs(np.ptp(end_poly[:, 0]) - base_end) < 1e-5
assert v113 < vc_before and v113 > vc_after and v001 > vc_top

# --- Step-flow front on a grid: facets are born or die by themselves ---


def front_facet_length(v_mid, first_length, time):
    """Solve slope_t = d/dx H(slope), H linear between facet slopes."""
    dx = 0.5
    x = np.arange(-900.0, 600.0, dx)
    nodes = np.array([-np.tan(b), -np.tan(a), 0.0])
    rises = np.array([v111 / np.cos(b), v_mid / np.cos(a), v001])
    wave = np.diff(rises) / np.diff(nodes)
    assert wave.min() > 0  # all signals run to the left: one-sided scheme
    slope = np.where(x < 0, nodes[2],
                     np.where(x < first_length * np.cos(a), nodes[1], nodes[0]))
    steps = int(np.ceil(time * wave.max() / (0.9 * dx)))
    for _ in range(steps):
        rise = np.interp(slope, nodes, rises)
        slope[:-1] += time / steps / dx * np.diff(rise)
    is_mid = (slope < nodes[1] / 2) & (slope > (nodes[0] + nodes[1]) / 2)
    return is_mid.sum() * dx / np.cos(a)


t_front = 5.0
born = front_facet_length(v113, 0.0, t_front)
assert abs(born - rate_before * t_front) < 0.05 * rate_before * t_front
v_fast, seed = 80.0, 200.0
rate_fast = length_rate(v001, v111, v_fast, a, c)
life_fast = -seed / rate_fast
half_way = front_facet_length(v_fast, seed, life_fast / 2)
assert abs(half_way - seed / 2) < 0.05 * seed
left_over = front_facet_length(v_fast, seed, 1.3 * life_fast)
assert left_over < 0.05 * seed

# --- Capillary factor from measured perimeters, equal surface energies ---
factor = np.tan(a / 2) + np.tan(c / 2)


def perimeter(shift):
    h = [longest / 2 * np.sin(a), shift, longest / 2 * np.sin(c)]
    poly = crystal([-a, 0.0, c], h)
    return np.linalg.norm(poly - np.roll(poly, 1, axis=0), axis=1).sum()


assert abs((perimeter(1.0) - perimeter(-1.0)) / 2 - factor) < 1e-7

# --- Sizes of neglected effects (order estimates, assumed inputs) ---
temperature = 850.0 + const.zero_Celsius
kT = const.k * temperature
lattice = const.physical_constants["lattice parameter of silicon"][0]
atom_volume = lattice**3 / 8
surface_energy = 1.5
mu_shift = surface_energy * atom_volume * factor / (longest * 1e-9) / kT
strip = 10.0
margin = vc_before - v113
transfer = strip * (v001 - v111) / longest
length_limit = strip * (v001 - v111) / margin
strip_limit = margin * longest / (v001 - v111)
energy_gap, temp_error = 0.3, 5.0
thermal = v113 * energy_gap * const.e * temp_error / (kT * temperature)

deg = np.degrees
print(f"Angle (001)-(113): {deg(a):.2f} deg")
print(f"Angle (113)-(111): {deg(c):.2f} deg")
print(f"Angle (001)-(111): {deg(b):.2f} deg")
print(f"Speeds 001, 113, 111: {v001:.0f}, {v113:.0f}, {v111:.0f} nm/min")
print(f"Stripe opening: {width:.0f} nm")
print(f"Critical speed of 113 beside 001 and 111: {vc_before:.2f} nm/min")
print(f"Margin of 113 below it: {margin:.2f} nm/min")
print(f"Length rate of 113 before closure: {rate_before:.2f} nm/min")
print(f"Critical speed of 001 top between 113s: {vc_top:.2f} nm/min")
print(f"Length rate of 001 top: {rate_top:.2f} nm/min")
print(f"Top closes at: {t_close:.3f} min")
print(f"Height at closure: {height_close:.1f} nm")
print(f"Length of 113 at closure: {longest:.1f} nm")
print(f"Angle between the two 113 normals: {deg(2 * a):.2f} deg")
print(f"Critical speed of 113 after closure: {vc_after:.2f} nm/min")
print(f"Length rate of 113 after closure: {rate_after:.2f} nm/min")
print(f"113 vanishes at: {t_gone:.3f} min")
print(f"Ridge height then: {height_end:.1f} nm")
print(f"Ridge base width then: {base_end:.1f} nm")
print(f"Step-flow front, time: {t_front:.1f} min")
print(f"Step-flow front, 113 born from sharp corner: {born:.1f} nm")
print(f"Same length from the rate formula: {rate_before * t_front:.1f} nm")
print(f"Second case, speed of 113: {v_fast:.0f} nm/min")
print(f"Second case, starting length: {seed:.0f} nm")
print(f"Second case, length rate: {rate_fast:.2f} nm/min")
print(f"Second case, lifetime: {life_fast:.3f} min")
print(f"Second case, front length at half lifetime: {half_way:.1f} nm")
print(f"Second case, front length at 1.3 lifetimes: {left_over:.1f} nm")
print(f"Temperature: {temperature:.2f} K")
print(f"Assumed surface energy: {surface_energy:.1f} J/m^2")
print(f"Volume per Si atom: {atom_volume * 1e27:.5f} nm^3")
print(f"Capillary factor tan(p/2)+tan(q/2): {factor:.4f}")
print(f"Capillary shift on 113 at closure: {mu_shift:.5f} kT")
print(f"Assumed capture strip on 111: {strip:.0f} nm")
print(f"Speed added by one-way transfer to 113 at its constant-speed closure length: {transfer:.2f} nm/min")
print(f"113 length below which one-way transfer wins: {length_limit:.1f} nm")
print(f"Strip that reverses verdict at the constant-speed closure length if transfer is one-way: {strip_limit:.1f} nm")
print(f"Assumed activation energy difference: {energy_gap:.1f} eV")
print(f"Assumed temperature error: {temp_error:.0f} K")
print(f"Speed shift of 113 relative to neighbours from that error: {thermal:.2f} nm/min")
print("OK")
```

Running it gives:

```
Angle (001)-(113): 25.24 deg
Angle (113)-(111): 29.50 deg
Angle (001)-(111): 54.74 deg
Speeds 001, 113, 111: 100, 60, 20 nm/min
Stripe opening: 1000 nm
Critical speed of 113 beside 001 and 111: 70.75 nm/min
Margin of 113 below it: 10.75 nm/min
Length rate of 113 before closure: 41.80 nm/min
Critical speed of 001 top between 113s: 66.33 nm/min
Length rate of 001 top: -142.84 nm/min
Top closes at: 7.001 min
Height at closure: 700.1 nm
Length of 113 at closure: 292.6 nm
Angle between the two 113 normals: 50.48 deg
Critical speed of 113 after closure: 45.67 nm/min
Length rate of 113 after closure: -37.16 nm/min
113 vanishes at: 14.875 min
Ridge height then: 1222.4 nm
Ridge base width then: 1728.7 nm
Step-flow front, time: 5.0 min
Step-flow front, 113 born from sharp corner: 209.5 nm
Same length from the rate formula: 209.0 nm
Second case, speed of 113: 80 nm/min
Second case, starting length: 200 nm
Second case, length rate: -35.99 nm/min
Second case, lifetime: 5.558 min
Second case, front length at half lifetime: 100.1 nm
Second case, front length at 1.3 lifetimes: 0.6 nm
Temperature: 1123.15 K
Assumed surface energy: 1.5 J/m^2
Volume per Si atom: 0.02002 nm^3
Capillary factor tan(p/2)+tan(q/2): 0.4871
Capillary shift on 113 at closure: 0.00322 kT
Assumed capture strip on 111: 10 nm
Speed added by one-way transfer to 113 at its constant-speed closure length: 2.73 nm/min
113 length below which one-way transfer wins: 74.4 nm
Strip that reverses verdict at the constant-speed closure length if transfer is one-way: 39.3 nm
Assumed activation energy difference: 0.3 eV
Assumed temperature error: 5 K
Speed shift of 113 relative to neighbours from that error: 0.83 nm/min
OK
```
